\section*{Mean Depth of a Fang–Howard Electron Gas in GaN, part 2}

GaN fills $z>0$ and meets a barrier at $z=0$. We seek the mean distance $\langle z\rangle$ from the interface of $n$ electrons per unit area, held there by fixed charge $+en$ per unit area ($e>0$) at or behind the interface. The model assumes an impenetrable wall, mass $m$, permittivity $\varepsilon$, all electrons in the lowest subband, no depletion charge (fixed negative charge in the GaN), and the mean electrostatic (Hartree) field without exchange or correlation.

The trial function is $\psi=(b^3/2)^{1/2}z\,e^{-bz/2}$, with $\langle z\rangle=3/b$. $P(z)$ is the probability of finding an electron deeper than $z$. The electron potential energy $V$ has $V(0)=0$, slope $e^2nP/\varepsilon$ and bulk value $V(\infty)=3e^2n/(\varepsilon b)$. Its mean follows by parts:
\begin{equation}
\langle V\rangle=-\int_0^\infty\frac{dP}{dz}V\,dz
=-\Big[PV\Big]_0^\infty+\int_0^\infty P\,\frac{dV}{dz}\,dz
=\frac{e^2n}{\varepsilon}\int_0^\infty P^2\,dz .
\label{eq:VP}
\end{equation}
Per electron, the kinetic energy along $z$, the mean potential and the electrostatic energy with each pair counted once are
\begin{equation}
T=\frac{\hbar^2b^2}{8m},\qquad
\langle V\rangle=\frac{33e^2n}{16\varepsilon b},\qquad
U=\frac{\langle V\rangle}{2},
\label{eq:recap}
\end{equation}
The total $E=T+U$ omits kinetic energy along the interface. Its minimum lies at $b^3=33me^2n/(8\hbar^2\varepsilon)$, where $U=2T$.

Part (f) showed that, even without a trial function, every length in this model is a pure number times $L$, with $L^3=\hbar^2\varepsilon/(me^2n)$; the kinetic and potential terms both scale as $\hbar^2/(mL^2)$.

The GaN example has $m=0.2\,m_e$ ($m_e$ is the free-electron mass), $\varepsilon=10\,\varepsilon_0$ and $n=10^{13}\ \mathrm{cm^{-2}}=0.1\ \mathrm{nm^{-2}}$. In nanometres and electronvolts,
\begin{equation}
K=\frac{\hbar^2}{2m}=0.1905\ \mathrm{eV\,nm^2},\qquad
C=\frac{e^2}{\varepsilon}=1.8095\ \mathrm{eV\,nm},
\end{equation}
This gives $b=1.251\ \mathrm{nm^{-1}}$, $\langle z\rangle=2.398$ nm, $T=0.0746$ eV, $U=0.149$ eV and $E=0.224$ eV.

\subsection*{(h) Can one minimise the energy of a single electron instead?}

A single electron in the well has the energy $T+\langle V\rangle$, not $T+\langle V\rangle/2$. Compare two procedures: varying the wave function with $V$ held fixed, and letting $V$ change along with it.

\paragraph{Solution.} Let the potential $V_b$ come from electrons with parameter $b$, and let the trial electron have parameter $q$. The integration by parts that gave $\langle V\rangle$ now gives
\begin{equation}
W(b,q)=\int_0^\infty\psi_q^2V_b\,dz=\frac{e^2n}{\varepsilon}\int_0^\infty P_b\,P_q\,dz ,
\end{equation}
which is symmetric in $b$ and $q$. The electrostatic energy is $U(b)=W(b,b)/2$. By the chain rule its derivative is half the sum of the two partial derivatives of $W$. By symmetry these are equal at $q=b$, so
\begin{equation}
\frac{dU}{db}=\left.\frac{\partial W(b,q)}{\partial q}\right|_{q=b},
\qquad
\frac{dE}{db}=\left.\frac{\partial}{\partial q}\Big[T(q)+W(b,q)\Big]\right|_{q=b}.
\end{equation}
Varying one electron in a fixed potential, and then requiring that the potential belong to the resulting density, therefore gives the same condition as minimising $E$. As a test, $V_b$ was held at its value for the GaN example and $q$ was varied between 0.6 and 3.0 nm$^{-1}$. The minimum came back at $q=b$ to within 0.1\%.

If the potential changes along with the wave function, the minimised quantity is
\begin{equation}
T(q)+W(q,q)=\frac{\hbar^2q^2}{8m}+\frac{33e^2n}{16\varepsilon q}.
\end{equation}
Its electrostatic term is twice that of $E$, so the minimum has $q^3=2b^3$. The depth comes out too small by the factor $2^{1/3}$, at 1.9 nm instead of 2.4 nm. The repulsion between electrons has been counted twice, and the attraction, which exceeds it, has been doubled too.

\subsection*{(i) Is one filled subband an equilibrium state?}

Locate the Fermi level at zero temperature and compare it with the band edge in the bulk.

\paragraph{Solution.} The bottom of the subband lies at the energy of one electron in the well. With $\langle V\rangle=2U=4T$,
\begin{equation}
E_0=T+\langle V\rangle=5T=0.373\ \mathrm{eV}.
\end{equation}
For motion along the interface, the states with wave number below $k_F$ hold
\begin{equation}
n=2\,\frac{\pi k_F^2}{(2\pi)^2}=\frac{k_F^2}{2\pi}
\end{equation}
electrons per unit area, where the factor 2 is for spin. The Fermi energy above the subband bottom is therefore
\begin{equation}
E_F=\frac{\hbar^2k_F^2}{2m}=\frac{\pi\hbar^2n}{m}=2\pi Kn=0.120\ \mathrm{eV}.
\end{equation}
The highest filled state lies at $E_0+E_F=0.493$ eV. The bulk band edge lies at
\begin{equation}
V(\infty)=Cn\langle z\rangle=0.18095\times2.398\ \mathrm{eV}=0.434\ \mathrm{eV}.
\end{equation}
The Fermi level is thus about 0.06 eV above the bulk band edge. Electrons at the top of the subband could lower their energy by moving into empty states deeper in the crystal. The state with one filled subband is a well-defined variational state, but at this density and without depletion charge it is not the equilibrium state.

The formulas show when this happens. From \eqref{eq:recap}, $V(\infty)=(16/11)\langle V\rangle=(64/11)T$, so the subband bottom lies below the bulk edge by
\begin{equation}
V(\infty)-E_0=\left(\frac{64}{11}-5\right)T=\frac{9}{11}\,T .
\end{equation}
The Fermi level stays below the edge if $E_F/T<9/11$. Since $E_F\propto n$ and $T\propto n^{2/3}$, the ratio grows as $n^{1/3}$. It equals $0.1197/0.0746=1.60$ at $10^{13}\ \mathrm{cm^{-2}}$, so the condition is
\begin{equation}
n<\left(\frac{0.818}{1.60}\right)^3\times10^{13}\ \mathrm{cm^{-2}}\approx1.3\times10^{12}\ \mathrm{cm^{-2}}
\end{equation}
for this mass and permittivity in the trial state. The limit is sensitive to the wave function, because it depends on the small difference $V(\infty)-E_0$. This is 0.061 eV in the trial state at $10^{13}\ \mathrm{cm^{-2}}$, but $0.4149-0.3672=0.048$ eV in the numerical one-subband solution described in part (k) (each term is 0.0001 eV higher on a converged mesh; the difference is unchanged). The same scaling with density then gives a limit of $(0.048/0.120)^3\times10^{13}\ \mathrm{cm^{-2}}$, or about $6\times10^{11}\ \mathrm{cm^{-2}}$. Both limits belong to the Hartree model. Exchange lowers the occupied subband relative to the bulk edge and raises the limit considerably: with local-density exchange the Fermi level reaches the edge near $3.6\times10^{12}\ \mathrm{cm^{-2}}$, still below $10^{13}\ \mathrm{cm^{-2}}$. Neither Hartree number is therefore a threshold for real GaN. The Hartree well of the one-subband state binds no second subband below the bulk edge (with local exchange added it does bind one). By the scaling of part (f) this holds at every density, so within the model no further condition is needed at zero temperature.

To see the consequence, the Schr\"odinger and Poisson equations were solved together at 300 K with many subbands, a hard wall at each face of the GaN and zero field at the far face. About 85\% of the electrons stay in the lowest subband, whose mean depth is 2.1 nm. Only part of this loss comes from the Fermi level lying above the edge: at 10 K the share is about 91\%, and the rest is thermal excitation, which at 300 K also removes electrons from the lowest subband at densities below the zero-temperature limit. The mean depth of all electrons is 2.9 nm for 20 nm of GaN and 3.1 nm for 40 nm. The growth comes from the remaining 15\%. Subtracting the lowest subband's part from the mean puts them at average depths of about
\begin{equation}
\frac{2.89-0.854\times2.10}{0.146}\ \mathrm{nm}\approx7.5\ \mathrm{nm}
\quad\text{and}\quad
\frac{3.14-0.852\times2.10}{0.148}\ \mathrm{nm}\approx9\ \mathrm{nm}.
\end{equation}
Between these two thicknesses, the mean over all electrons depends on the size of the crystal, while the depth of the lowest subband does not change at the printed precision. The size dependence is mainly thermal: at 10 K the means are 2.63 and 2.65 nm.

\subsection*{(j) What does depletion charge change?}

Let fixed negative charge $-eN_d$ per unit area be spread over a layer of GaN much thicker than $1/b$, balanced by extra positive charge at the interface. Find the new $b$ at fixed $n$.

\paragraph{Solution.} Across the electron gas almost all the depletion charge still lies deeper in the crystal. By Gauss's law it adds a nearly uniform field $eN_d/\varepsilon$ and hence a potential energy $e^2N_dz/\varepsilon$. This field comes from fixed charges, so its energy counts fully:
\begin{equation}
E(b)=\frac{\hbar^2b^2}{8m}+\frac{33e^2n}{32\varepsilon b}+\frac{3e^2N_d}{\varepsilon b}.
\end{equation}
Setting the derivative to zero and multiplying by $4mb^2/\hbar^2$,
\begin{equation}
b^3=\frac{4me^2}{\hbar^2\varepsilon}\left(\frac{33n}{32}+3N_d\right)
=\frac{12\,me^2}{\hbar^2\varepsilon}\left(N_d+\frac{11}{32}\,n\right).
\label{eq:depl}
\end{equation}
For $N_d=0$ this returns the earlier result, since $12\times11/32=33/8$. Per unit charge, depletion charge confines more strongly than the electrons do, because an electron feels only those electrons that lie beyond it.

With $N_d=10^{12}\ \mathrm{cm^{-2}}$, a tenth of the electron density, $b^3$ grows by the factor $1+0.1\times32/11=1.29$. The mean depth falls from 2.4 to 2.2 nm. The bulk band edge now keeps rising beyond the gas, which makes deep states less accessible. The many-subband calculation at 300 K was repeated for 40 nm of GaN with the uniform field $eN_d/\varepsilon$ added throughout, as if the depletion charge lay at the far face. This raises the share of the lowest subband from 85\% to 92\% and lowers the mean depth of all electrons from 3.1 to 2.3 nm. A small depletion charge thus matters more for the upper subbands than for the lowest one, whose depth changes from 2.1 to 2.0 nm.

\subsection*{(k) How far can the number be trusted?}

Separate the error of the trial function from the errors of the model, and compare the model with a real channel.

\paragraph{Solution.} The trial function is judged within its own model: hard wall, one subband, no depletion charge, Hartree potential. A numerical self-consistent solution of that model has a mean depth of 2.29 nm and a total energy of 0.2204 eV. The trial energy, 0.2237 eV, is 1.5\% higher, as it must be for a restricted minimisation of the same energy. The trial depth is about 5\% too large relative to the numerical one. An energy near its minimum is insensitive to small changes of the wave function, so it is the more accurate of the two. The scaling law was tested on the numerical solution as well: at eight times the density the depth fell to 0.5000 of its value, as the power $-1/3$ requires.

The hard wall is a stronger simplification. Let the barrier have a finite height $V_B$, no field inside it, and the same mass and permittivity as GaN. Behind the interface $\psi$ decays as $e^{\kappa z}$, with $\kappa=\sqrt{(V_B-E_0)/K}$. At $z=0$ this gives $\psi/\psi'=1/\kappa$, so the straight line through $\psi(0)$ with slope $\psi'(0)$ reaches zero at $z=-1/\kappa$. For a high barrier the electrons therefore behave roughly as if the wall had moved back by $1/\kappa$. With $V_B=1.8$ eV, a rough value for AlN, and the numerical hard-wall level $E_0=0.367$ eV,
\begin{equation}
\frac1\kappa\approx\sqrt{\frac{0.1905}{1.8-0.367}}\ \mathrm{nm}\approx0.36\ \mathrm{nm}.
\end{equation}
The self-consistent calculation gives a mean depth of 1.96 nm, a shift of 0.34 nm from the hard-wall value, although less than 1\% of the electrons are inside the barrier. A heavier barrier mass enlarges the shift: with $0.32\,m_e$, a rough value for AlN, the depth is 1.89 nm. With $V_B=0.4$ eV, a rough value for AlGaN, the barrier barely exceeds the hard-wall level and the estimate fails. The calculation then gives 1.5 nm, with nearly 10\% of the electrons in the barrier. Their negative $z$ is included in the mean.

Two other effects are smaller. Adding exchange in the local-density approximation, with correlation still left out, reduces the numerical hard-wall depth from 2.29 to 2.21 nm. The mass also rises with energy. If the dispersion is written as $\hbar^2k^2/(2m)=\mathcal E(1+\alpha\mathcal E)$, differentiation gives
\begin{equation}
\frac{\hbar^2k}{d\mathcal E/dk}=m\,(1+2\alpha\mathcal E).
\end{equation}
A two-band estimate takes $\alpha=(1-m/m_e)^2/E_g$, which is $0.19\ \mathrm{eV^{-1}}$ for a gap $E_g$ of roughly 3.4 eV. At $\mathcal E=T+E_F=0.194$ eV the mass is 7\% larger. Used for all electrons, it would reduce the trial depth by the factor $1.073^{-1/3}$, to 2.34 nm. This is only a rough estimate. It uses the mean kinetic energy of the motion along $z$, while the local kinetic energy varies with depth and is well above that mean near the wall. Minimising the trial energy with the full dispersion, averaged over the filled states, gives 2.31 nm, so the estimate understates the shift by about a third.

In a real GaN transistor a density near $10^{13}\ \mathrm{cm^{-2}}$ is typical, and the mass and permittivity used here are of the right size. The barrier is commonly AlGaN, sometimes with a thin AlN layer next to the channel. Such a device clearly breaks the assumption of an impenetrable wall: in the one-subband calculations above, replacing it by a flat 0.4 eV barrier moves the mean depth by about 0.8 nm towards the interface. That shift is itself a model value. If the positive charge at the interface exceeds $en$, Gauss's law gives a field in the barrier that raises the electron energy away from the interface, which opposes penetration. Electrons in upper subbands move the overall mean the other way, by an amount that depends on the temperature and the depletion charge and, at 300 K without depletion charge, on the GaN thickness. These shifts were computed separately and should not simply be added.

The value of 2.4 nm is therefore the mean depth of the variational hard-wall state. For a channel under AlGaN it gives the scale of the depth, and both the penetration of the barrier and the upper subbands have to be included before the first digit can be relied on. The numerical output below lists the values of the main runs.

\section*{Table of computed values}
\begin{verbatim}
mass / free electron mass: 0.20
relative permittivity: 10.0
sheet density: 1.0e+13 cm^-2
hbar^2/(2m): 0.1905 eV nm^2
e/eps: 1.8095 V nm
b cubed: 1.9591 nm^-3
b: 1.2513 nm^-1
MEAN DEPTH 3/b: 2.398 nm
depth of density maximum 2/b: 1.598 nm
mean depth, grid minimisation: 2.397 nm
mean depth if repulsion is counted twice: 1.903 nm
interface field: 1.81 MV/cm
kinetic energy T: 0.0746 eV
mean potential <V>: 0.2983 eV
electrostatic energy U: 0.1491 eV
total energy T+U: 0.2237 eV
subband energy T+<V>: 0.3728 eV
Fermi energy above subband: 0.1197 eV
Fermi level above V(0): 0.4925 eV
bulk band edge V(infinity): 0.4338 eV
SCF one subband: mean depth: 2.293 nm
SCF one subband: total energy: 0.2204 eV
SCF one subband: subband energy: 0.3672 eV
SCF one subband: bulk band edge: 0.4149 eV
trial energy above SCF: 1.52 %
SCF depth ratio at 8 times the density: 0.5000
AlGaN barrier (rough): 0.4 eV
  SCF mean depth: 1.468 nm
  share inside barrier: 9.5 %
AlN barrier (rough): 1.8 eV
  SCF mean depth: 1.955 nm
  share inside barrier: 0.9 %
SCF mean depth with local exchange: 2.208 nm
band gap (rough): 3.4 eV
nonparabolic mass factor: 1.073
mean depth with that mass: 2.342 nm
depletion charge: 1.0e+12 cm^-2
trial mean depth with depletion: 2.202 nm
temperature of many-subband runs: 300 K
20 nm GaN, no depletion: share in lowest subband: 85.4 %
20 nm GaN, no depletion: lowest-subband depth: 2.10 nm
20 nm GaN, no depletion: mean depth of all: 2.89 nm
40 nm GaN, no depletion: share in lowest subband: 85.2 %
40 nm GaN, no depletion: lowest-subband depth: 2.10 nm
40 nm GaN, no depletion: mean depth of all: 3.14 nm
40 nm GaN, with depletion: share in lowest subband: 92.2 %
40 nm GaN, with depletion: lowest-subband depth: 2.01 nm
40 nm GaN, with depletion: mean depth of all: 2.26 nm
\end{verbatim}
